# Why a Narrower Heated Tube Can Lower a Precursor's Stability Limit: a numerical check

```python
"""
Stability limit of a precursor in a heated round tube.
Result under test: parallel first-order gas and wall reactions give
    K = k_gas + 4*k_surface/d,
and at fixed residence time the limiting temperature T obeys
    dT/dln(d) = wall_share*k_B*T^2/E_mean > 0.
d: inner diameter; k_gas: gas rate (1/s); k_surface: wall speed (m/s);
wall_share: wall part of total loss; E_mean: loss-weighted activation energy,
including k_B*T/2 from the thermal speed in the wall channel.
Limit: the chosen fraction is lost in the mean residence time.
SI units internally, except energies in eV. Kinetic and transport inputs are
rough values in the regime of an alkylamido hafnium precursor in nitrogen.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

KB_EV = const.k / const.e
TORR = const.torr
MOLAR_MASS = 0.411
MASS = MOLAR_MASS / const.N_A
A_GAS, E_GAS = 1.0e13, 1.70
A_DES, E_DES = 1.0e13, 0.70
A_REACT, E_REACT = 1.0e12, 1.30
S0, E_WALL = A_REACT / A_DES, E_REACT - E_DES
SITES = 2.0e18
TAU, LOSS, LENGTH = 1.0, 0.01, 0.50
PRESSURE, PARTIAL = 5.0 * TORR, 0.05 * TORR
DIAMETERS = np.array([20.0, 10.0, 5.0, 2.0]) * 1e-3
TARGET = -np.log1p(-LOSS)


def mean_speed(T):
    return np.sqrt(8 * const.k * T / (np.pi * MASS))


def gas_rate(T):
    return A_GAS * np.exp(-E_GAS / (KB_EV * T))


def wall_speed(T, barrier=E_WALL, prefactor=S0):
    return prefactor * np.exp(-barrier / (KB_EV * T)) * mean_speed(T) / 4


def limit(d, tau=TAU, barrier=E_WALL, prefactor=S0):
    def mismatch(T):
        total = gas_rate(T) + 4 * wall_speed(T, barrier, prefactor) / d
        return np.log(total * tau / TARGET)
    return brentq(mismatch, 300, 1000, xtol=1e-10, rtol=1e-13)


def wall_share(T, d):
    wall = 4 * wall_speed(T) / d
    return wall / (wall + gas_rate(T))


def mean_energy(T, d):
    f = wall_share(T, d)
    return (1 - f) * E_GAS + f * (E_WALL + KB_EV * T / 2)


def diffusivity(T):
    # Rough heavy-molecule value: 0.05 cm2/s at 300 K and 1 atm.
    return 5e-6 * (T / 300)**1.75 * const.atm / PRESSURE


def laminar_modes(d, D, k_gas, k_surface, cells=50):
    """Finite volumes for radial diffusion in parabolic flow."""
    R = d / 2
    edge = np.linspace(0, R, cells + 1)
    dr = R / cells
    x = edge / R
    area = np.diff(x**2)
    flow = np.diff(2 * x**2 - x**4)
    matrix = np.diag(k_gas * area)
    for i in range(cells - 1):
        g = 2 * edge[i + 1] * D / (R**2 * dr)
        matrix[i, i] += g
        matrix[i + 1, i + 1] += g
        matrix[i, i + 1] -= g
        matrix[i + 1, i] -= g
    # Half a cell separates the last cell centre from the reactive wall.
    matrix[-1, -1] += (2 / R) / (1 / k_surface + dr / (2 * D))
    rates, modes = eigh(matrix, np.diag(flow))
    weights = (modes.T @ flow)**2
    return rates, weights


# One-sided molecular flux from the Maxwell velocity distribution.
T_test = 550.0
sigma = np.sqrt(const.k * T_test / MASS)
flux_integral = sigma * quad(
    lambda x: x * np.exp(-x*x/2) / np.sqrt(2*np.pi), 0, 12)[0]
assert np.isclose(flux_integral, mean_speed(T_test) / 4, rtol=1e-8)

limits = np.array([limit(d) for d in DIAMETERS])
shares = np.array([wall_share(T, d) for T, d in zip(limits, DIAMETERS)])
T_gas = E_GAS / (KB_EV * np.log(A_GAS * TAU / TARGET))
assert np.all(np.diff(limits) < 0) and np.all(limits < T_gas)
assert abs(limit(1e6) - T_gas) < 1e-3
assert abs(limit(2e-3, prefactor=1e-30) - T_gas) < 1e-6
for d, T in zip(DIAMETERS, limits):
    inverse_d = 4 * wall_speed(T) / (TARGET / TAU - gas_rate(T))
    assert np.isclose(inverse_d, d, rtol=1e-7)

# Outlet loss from the resolved flow, without assuming a uniform profile.
resolved_losses = []
for d, T in zip(DIAMETERS, limits):
    rates, weights = laminar_modes(
        d, diffusivity(T), gas_rate(T), wall_speed(T))
    resolved_losses.append(-np.sum(weights * np.expm1(-rates * TAU)))
resolved_losses = np.array(resolved_losses)
max_deviation = np.max(np.abs(resolved_losses / LOSS - 1))
assert max_deviation < 2e-3

# Diameter laws of the pure wall-loss rate: slow reaction, then slow diffusion.
d_ref = 10e-3
T_ref = limit(d_ref)
D_ref = diffusivity(T_ref)


def wall_exponent(k_surface):
    narrow = laminar_modes(d_ref, D_ref, 0, k_surface)[0][0]
    wide = laminar_modes(2*d_ref, D_ref, 0, k_surface)[0][0]
    return np.log(wide / narrow) / np.log(2)


slow_exponent = wall_exponent(wall_speed(T_ref))
fast_exponent = wall_exponent(1e4 * D_ref / d_ref)
assert abs(slow_exponent + 1) < 2e-3
assert abs(fast_exponent + 2) < 1e-2

# Temperature slopes from numerical roots.
h = 1e-3
numeric_slope = (limit(d_ref*np.exp(h)) - limit(d_ref*np.exp(-h))) / (2*h)
f_ref = wall_share(T_ref, d_ref)
E_ref = mean_energy(T_ref, d_ref)
scale = KB_EV * T_ref**2 / E_ref
slope = f_ref * scale
assert np.isclose(numeric_slope, slope, rtol=1e-5)
numeric_flow_slope = (limit(d_ref*np.exp(h), TAU*np.exp(2*h))
                      - limit(d_ref*np.exp(-h), TAU*np.exp(-2*h))) / (2*h)
flow_slope = -(2 * (1-f_ref) + f_ref) * scale
assert np.isclose(numeric_flow_slope, flow_slope, rtol=1e-5)

T_cross = E_GAS / (KB_EV * np.log(2 * A_GAS * TAU / TARGET))
d_cross = 8 * wall_speed(T_cross) * TAU / TARGET
assert abs(wall_share(limit(d_cross), d_cross) - 0.5) < 1e-7

# Same 20 mm starting point, but fixed actual volumetric flow and length.
tau_flow = TAU * (DIAMETERS[1] / DIAMETERS[0])**2
T_flow = limit(DIAMETERS[1], tau_flow)
assert T_flow > limits[0]

# Formal high-barrier wall, matched to the example's wall speed at 570 K.
high_barrier = 2.0
formal_prefactor = S0 * np.exp((high_barrier-E_WALL) / (KB_EV*570))
high_drop = (limit(DIAMETERS[0], barrier=high_barrier,
                   prefactor=formal_prefactor)
             - limit(DIAMETERS[-1], barrier=high_barrier,
                     prefactor=formal_prefactor))
drop = limits[0] - limits[-1]
assert 0 < high_drop < drop

# Time-dependent site balance at the coldest limit, where filling is largest.
T_cold, d_cold = limits[-1], DIAMETERS[-1]
density = PARTIAL / (const.k * T_cold)
arrival = density * mean_speed(T_cold) / 4
k_des = A_DES * np.exp(-E_DES / (KB_EV*T_cold))
k_react = A_REACT * np.exp(-E_REACT / (KB_EV*T_cold))
arrival_per_site = arrival / SITES
site_solution = solve_ivp(
    lambda t, y: [arrival_per_site*(1-y[0]) - (k_des+k_react)*y[0]],
    (0, 40/k_des), [0], method="Radau", rtol=1e-8, atol=1e-13)
assert site_solution.success
coverage = site_solution.y[0, -1]
surface_loss = SITES * k_react * coverage
ideal_loss = wall_speed(T_cold) * density
assert np.isclose(surface_loss / ideal_loss, 1-coverage, rtol=1e-5)
filling_shift = (limit(d_cold, prefactor=S0*(1-coverage)) - T_cold)
layer_time = SITES / surface_loss

# Sizes of transport effects omitted from the lumped model.
U = LENGTH / TAU
damkohler = max(wall_speed(T)*d/diffusivity(T)
                for T, d in zip(limits, DIAMETERS))
axial = max(TARGET*diffusivity(T)/(U*LENGTH) for T in limits)
viscosity = 2.7e-5
pressure_fraction = 32*viscosity*U*LENGTH/(d_cold**2*PRESSURE)
free_path = const.k*T_cold/(np.sqrt(2)*np.pi*(0.37e-9)**2*PRESSURE)
knudsen = free_path / d_cold
gas_density = PRESSURE*0.028/(const.R*limits[0])
thermal_diffusivity = 0.04 / (gas_density*1050)
thermal_rate = laminar_modes(
    DIAMETERS[0], thermal_diffusivity, 0,
    1e4*thermal_diffusivity/DIAMETERS[0])[0][0]
heating_time = 1 / thermal_rate
assert damkohler < 0.01 and axial < 0.01
assert heating_time < 0.05*TAU and coverage < 0.05

low_drop = limit(DIAMETERS[0], barrier=0.55)-limit(d_cold, barrier=0.55)
upper_drop = limit(DIAMETERS[0], barrier=0.65)-limit(d_cold, barrier=0.65)

print(f"Precursor molar mass: {MOLAR_MASS*1000:.0f} g/mol")
print(f"Gas prefactor: {A_GAS:.1e} 1/s; barrier: {E_GAS:.2f} eV")
print(f"Desorption prefactor: {A_DES:.1e} 1/s; barrier: {E_DES:.2f} eV")
print(f"Surface prefactor: {A_REACT:.1e} 1/s; barrier: {E_REACT:.2f} eV")
print(f"Wall probability prefactor: {S0:.2f}; barrier: {E_WALL:.2f} eV")
print(f"Residence time: {TAU:.2f} s; permitted loss: {100*LOSS:.1f} %")
print(f"Tube length: {LENGTH:.2f} m; mean gas speed: {U:.2f} m/s")
print(f"Total pressure: {PRESSURE/TORR:.2f} Torr")
print(f"Precursor pressure: {PARTIAL/TORR:.3f} Torr")
print(f"Surface sites: {SITES:.1e} 1/m2")
print(f"Required total rate: {TARGET/TAU:.6f} 1/s")
print(f"Inert-wall limit: {T_gas:.2f} K = {T_gas-273.15:.2f} C")
for d, T, f in zip(DIAMETERS, limits, shares):
    print(f"d={d*1000:.0f} mm: limit={T:.2f} K = {T-273.15:.2f} C")
    print(f"  S/V={4/d:.0f} 1/m; wall share={100*f:.1f} %")
    print(f"  gas rate={gas_rate(T):.3e} 1/s; wall rate={4*wall_speed(T)/d:.3e} 1/s")
print(f"Limit drop, 20 to 2 mm: {drop:.2f} K")
print(f"At 10 mm: mean speed={mean_speed(T_ref):.1f} m/s")
print(f"At 10 mm: reaction probability={4*wall_speed(T_ref)/mean_speed(T_ref):.3e}")
print(f"At 10 mm: wall speed={wall_speed(T_ref):.3e} m/s")
print(f"At 10 mm: mean activation energy={E_ref:.4f} eV")
print(f"At 10 mm: dT/dln(d), fixed time={slope:.2f} K")
print(f"At 10 mm: dT/dln(d), fixed flow={flow_slope:.2f} K")
print(f"Equal-channel diameter: {d_cross*1000:.2f} mm")
print(f"Equal-channel temperature: {T_cross:.2f} K")
print(f"Fixed-flow 10 mm time: {tau_flow:.3f} s; limit: {T_flow:.2f} K")
print(f"Wall-loss-rate exponent, reaction-limited: {slow_exponent:.4f}")
print(f"Wall-loss-rate exponent, diffusion-limited: {fast_exponent:.4f}")
print(f"Largest resolved-flow loss deviation: {100*max_deviation:.4f} %")
print(f"Largest wall-speed*d/diffusivity: {damkohler:.2e}")
print(f"Largest relative axial-diffusion effect, fixed precursor feed rate: {axial:.2e}")
print(f"20 mm gas-heating e-folding time, without conduction along the tube: {heating_time*1000:.2f} ms")
print(f"2 mm pressure drop/total pressure, no wall slip: {100*pressure_fraction:.2f} %")
print(f"2 mm mean-free-path/diameter: {knudsen:.4f}")
print(f"2 mm site filling: {100*coverage:.2f} %; limit shift: {filling_shift:.2f} K")
print(f"2 mm time to react one site layer: {layer_time:.0f} s")
print(f"Drop for 0.55 eV wall barrier, site filling neglected: {low_drop:.2f} K")
print(f"Drop for 0.65 eV wall barrier: {upper_drop:.2f} K")
print(f"Drop for formal {high_barrier:.1f} eV wall: {high_drop:.2f} K")
print("success")
```

Output:

```
Precursor molar mass: 411 g/mol
Gas prefactor: 1.0e+13 1/s; barrier: 1.70 eV
Desorption prefactor: 1.0e+13 1/s; barrier: 0.70 eV
Surface prefactor: 1.0e+12 1/s; barrier: 1.30 eV
Wall probability prefactor: 0.10; barrier: 0.60 eV
Residence time: 1.00 s; permitted loss: 1.0 %
Tube length: 0.50 m; mean gas speed: 0.50 m/s
Total pressure: 5.00 Torr
Precursor pressure: 0.050 Torr
Surface sites: 2.0e+18 1/m2
Required total rate: 0.010050 1/s
Inert-wall limit: 571.26 K = 298.11 C
d=20 mm: limit=563.79 K = 290.64 C
  S/V=200 1/m; wall share=36.7 %
  gas rate=6.360e-03 1/s; wall rate=3.690e-03 1/s
d=10 mm: limit=555.97 K = 282.82 C
  S/V=400 1/m; wall share=61.3 %
  gas rate=3.890e-03 1/s; wall rate=6.161e-03 1/s
d=5 mm: limit=541.00 K = 267.85 C
  S/V=800 1/m; wall share=85.5 %
  gas rate=1.457e-03 1/s; wall rate=8.594e-03 1/s
d=2 mm: limit=511.25 K = 238.10 C
  S/V=2000 1/m; wall share=98.3 %
  gas rate=1.745e-04 1/s; wall rate=9.876e-03 1/s
Limit drop, 20 to 2 mm: 52.54 K
At 10 mm: mean speed=169.2 m/s
At 10 mm: reaction probability=3.640e-07
At 10 mm: wall speed=1.540e-05 m/s
At 10 mm: mean activation energy=1.0404 eV
At 10 mm: dT/dln(d), fixed time=15.69 K
At 10 mm: dT/dln(d), fixed flow=-35.51 K
Equal-channel diameter: 13.47 mm
Equal-channel temperature: 560.02 K
Fixed-flow 10 mm time: 0.250 s; limit: 588.44 K
Wall-loss-rate exponent, reaction-limited: -1.0000
Wall-loss-rate exponent, diffusion-limited: -1.9998
Largest resolved-flow loss deviation: 0.0030 %
Largest wall-speed*d/diffusivity: 1.61e-04
Largest relative axial-diffusion effect, fixed precursor feed rate: 9.22e-05
20 mm gas-heating e-folding time, without conduction along the tube: 2.86 ms
2 mm pressure drop/total pressure, no wall slip: 8.10 %
2 mm mean-free-path/diameter: 0.0087
2 mm site filling: 1.50 %; limit shift: 0.52 K
2 mm time to react one site layer: 435 s
Drop for 0.55 eV wall barrier, site filling neglected: 78.53 K
Drop for 0.65 eV wall barrier: 23.71 K
Drop for formal 2.0 eV wall: 17.88 K
success
```
